\section*{Density-gradient correction from the thermal Wigner distribution and its limits at walls, part 1}

(Sections cited here and not found follow in the second part.)

\section{The correction in a smooth potential}

A device simulation that adds a density-gradient term to the electron density must be given a coefficient for that term. One may enter the value that follows from quantum statistics, enter the three times larger value suggested by the Schr\"odinger equation for a single state, or fit a number to a subband calculation. In an inversion layer the choice moves the computed charge at threshold by tens of per cent. The decision requires knowing what the derived value is, and where the conditions of its derivation hold.

\subsection*{Setting and conventions}

Consider electrons of one conduction-band valley with the Hamiltonian
\begin{equation}
\hat H=\sum_i\frac{\hat p_i^2}{2m_i}+V(\hat{\mathbf r}),\qquad
H(\mathbf r,\mathbf p)=\sum_i\frac{p_i^2}{2m_i}+V(\mathbf r),
\label{eq:H}
\end{equation}
where $V$ is the potential energy and the masses $m_i$ are constant along the three axes. Subscripts on $V$ denote derivatives, $V_i=\partial_iV$ and $V_{ij}=\partial_i\partial_jV$. Put $\beta=1/kT$. The assumptions are these.

(A1) The electrons are in equilibrium with Fermi level $\mu$ and obey Boltzmann statistics, so that with spin degeneracy $g=2$ the density is $n(\mathbf r)=g\,e^{\beta\mu}\langle\mathbf r|e^{-\beta\hat H}|\mathbf r\rangle$.

(A2) They move independently in $V$, which may include a mean field.

(A3) $V$ is smooth, and the quantities below have asymptotic expansions in $\hbar$ at fixed $\mathbf r$, $\mathbf p$, $\beta$ and $V$, which may be differentiated term by term.

The Weyl symbol of an operator $\hat A$ is
\begin{equation}
A(\mathbf r,\mathbf p)=\int d^3s\;e^{-i\mathbf p\cdot\mathbf s/\hbar}
\left\langle\mathbf r+\tfrac{\mathbf s}{2}\right|\hat A\left|\mathbf r-\tfrac{\mathbf s}{2}\right\rangle .
\label{eq:weyl}
\end{equation}
Let $W$ be the symbol of $e^{-\beta\hat H}$; up to a constant factor it is the thermal Wigner distribution. Integrating \eqref{eq:weyl} over $\mathbf p$ produces $(2\pi\hbar)^3\delta(\mathbf s)$, hence
\begin{equation}
n(\mathbf r)=g\,e^{\beta\mu}\int\frac{d^3p}{(2\pi\hbar)^3}\,W(\mathbf r,\mathbf p).
\label{eq:nW}
\end{equation}

\subsection*{Lemma 1 (Bloch equation in phase space)}

With $W=1$ at $\beta=0$,
\begin{equation}
\frac{\partial W}{\partial\beta}=-HW+\frac{\hbar^2}{8}\left[\sum_{ij}V_{ij}\frac{\partial^2W}{\partial p_i\partial p_j}
+\sum_i\frac{1}{m_i}\frac{\partial^2W}{\partial r_i^2}\right]+O(\hbar^4).
\label{eq:bloch}
\end{equation}

\emph{Proof.} The operator $\hat\rho=e^{-\beta\hat H}$ commutes with $\hat H$, so $\partial_\beta\hat\rho=-\frac12(\hat H\hat\rho+\hat\rho\hat H)$. The potential part of the bracket multiplies the kernel in \eqref{eq:weyl} by
\begin{equation}
\tfrac12\left[V(\mathbf r+\tfrac{\mathbf s}{2})+V(\mathbf r-\tfrac{\mathbf s}{2})\right]
=V+\tfrac18\sum_{ij}s_is_jV_{ij}+O(s^4),
\end{equation}
because the odd terms cancel. Under the integral $s_i$ acts as $i\hbar\,\partial/\partial p_i$ on the exponential, so $s_is_j$ becomes $-\hbar^2\partial_{p_i}\partial_{p_j}$. The potential part is therefore $VW-\frac{\hbar^2}{8}\sum V_{ij}\partial_{p_i}\partial_{p_j}W+O(\hbar^4)$.

For the kinetic part, let the kernel have arguments $\mathbf r'=\mathbf r+\mathbf s/2$ and $\mathbf r''=\mathbf r-\mathbf s/2$. Then $\partial_{r'_i}=\frac12\partial_{r_i}+\partial_{s_i}$ and $\partial_{r''_i}=\frac12\partial_{r_i}-\partial_{s_i}$. The squares add to $\frac12\partial_{r_i}^2+2\partial_{s_i}^2$, and the kinetic part of the kernel is
\begin{equation}
-\frac{\hbar^2}{4m_i}\left(\tfrac12\partial_{r_i}^2+2\partial_{s_i}^2\right)\rho
=-\frac{\hbar^2}{8m_i}\partial_{r_i}^2\rho-\frac{\hbar^2}{2m_i}\partial_{s_i}^2\rho .
\end{equation}
Two integrations by parts turn $\partial_{s_i}^2$ into $(ip_i/\hbar)^2=-p_i^2/\hbar^2$. The result is $\frac{p_i^2}{2m_i}W-\frac{\hbar^2}{8m_i}\partial_{r_i}^2W$. Adding both parts and changing the overall sign gives \eqref{eq:bloch}. The symbol of the unit operator is 1, which is the initial condition. $\square$

The neglected terms contain fourth and higher derivatives of $V$. For a potential of at most second degree, \eqref{eq:bloch} holds without remainder.

\subsection*{Lemma 2 (the first correction)}

The solution is $W=e^{-\beta H}[1+\hbar^2\chi+O(\hbar^4)]$ with
\begin{equation}
\chi=-\frac{\beta^2}{8}\sum_i\frac{V_{ii}}{m_i}+\frac{\beta^3}{24}\sum_i\frac{V_i^2}{m_i}
+\frac{\beta^3}{24}\sum_{ij}\frac{p_ip_jV_{ij}}{m_im_j}.
\label{eq:chi}
\end{equation}

\emph{Proof.} Equation \eqref{eq:bloch} and its initial value contain even powers of $\hbar$ only, and so does $W$. At order zero $\partial_\beta W=-HW$, which gives $e^{-\beta H}$. At order $\hbar^2$ the terms $-H\chi$ cancel, and the derivatives act on $e^{-\beta H}$:
\begin{align}
\partial_{p_i}\partial_{p_j}e^{-\beta H}&=\left(\beta^2\frac{p_ip_j}{m_im_j}-\beta\frac{\delta_{ij}}{m_i}\right)e^{-\beta H},\\
\partial_{r_i}^2e^{-\beta H}&=\left(\beta^2V_i^2-\beta V_{ii}\right)e^{-\beta H}.
\end{align}
Each line supplies one term $-\beta V_{ii}/m_i$, so
\begin{equation}
\frac{\partial\chi}{\partial\beta}=-\frac{\beta}{4}\sum_i\frac{V_{ii}}{m_i}
+\frac{\beta^2}{8}\left[\sum_i\frac{V_i^2}{m_i}+\sum_{ij}\frac{p_ip_jV_{ij}}{m_im_j}\right].
\end{equation}
Integration from $\beta=0$, where $\chi=0$, gives \eqref{eq:chi}. $\square$

\subsection*{Lemma 3 (the density)}

With the effective density of states $N=g\prod_i(m_ikT/2\pi\hbar^2)^{1/2}$,
\begin{equation}
n=N e^{\beta(\mu-V)}\left[1-\frac{\hbar^2\beta^2}{12}\sum_i\frac{V_{ii}}{m_i}
+\frac{\hbar^2\beta^3}{24}\sum_i\frac{V_i^2}{m_i}+O(\hbar^4)\right].
\label{eq:nV}
\end{equation}

\emph{Proof.} Insert \eqref{eq:chi} in \eqref{eq:nW}. The Gaussian integral over $e^{-\beta p_i^2/2m_i}$ gives the factors of $N$, and the Gaussian average is $\langle p_ip_j\rangle=m_ikT\delta_{ij}$. The last term of \eqref{eq:chi} becomes $+\frac{\beta^2}{24}\sum V_{ii}/m_i$. Together with $-\frac{\beta^2}{8}$ this makes $-\frac{\beta^2}{12}$. $\square$

\subsection*{Theorem (density-gradient equation)}

Under (A1)--(A3),
\begin{equation}
\mu=V+kT\ln\frac nN-\frac{\hbar^2}{6}\sum_i\frac{1}{m_i}\frac{\partial_i^2\sqrt n}{\sqrt n}+O(\hbar^4).
\label{eq:dg}
\end{equation}

\emph{Proof.} Since $\ln(1+\epsilon)=\epsilon+O(\epsilon^2)$ and $\epsilon$ is of order $\hbar^2$, the logarithm of \eqref{eq:nV} is
\begin{equation}
\ln\frac nN=\beta(\mu-V)-\frac{\hbar^2\beta^2}{12}\sum_i\frac{V_{ii}}{m_i}
+\frac{\hbar^2\beta^3}{24}\sum_i\frac{V_i^2}{m_i}+O(\hbar^4).
\label{eq:log}
\end{equation}
At lowest order this reads $V=\mu-kT\ln(n/N)$, and since $\mu$ and $N$ are constant in space, $V_i=-kT\,\partial_i\ln n+O(\hbar^2)$ and $V_{ii}=-kT\,\partial_i^2\ln n+O(\hbar^2)$. Used inside terms that already carry $\hbar^2$, these replacements cost only $O(\hbar^4)$:
\begin{equation}
\ln\frac nN=\beta(\mu-V)+\hbar^2\beta\sum_i\frac1{m_i}
\left[\frac{\partial_i^2\ln n}{12}+\frac{(\partial_i\ln n)^2}{24}\right]+O(\hbar^4).
\end{equation}
Write $\sqrt n=e^{L/2}$ with $L=\ln n$. Then $\partial_i\sqrt n=\frac12(\partial_iL)\sqrt n$ and
\begin{equation}
\frac{\partial_i^2\sqrt n}{\sqrt n}=\frac12\partial_i^2L+\frac14(\partial_iL)^2 .
\label{eq:root}
\end{equation}
The square bracket is one sixth of \eqref{eq:root}. Multiplication by $kT$ and solution for $\mu$ give \eqref{eq:dg}. $\square$

\subsection*{Remark 1 (meaning and sign)}

For one dimension write the coefficient as $\lambda\hbar^2/2m$. The theorem says $\lambda=\frac13$. Without its remainder, \eqref{eq:dg} is the condition that
\begin{equation}
\Omega=\int dx\left[\frac{\lambda\hbar^2}{2m}\left(\frac{d\sqrt n}{dx}\right)^2
+kT\,n\left(\ln\frac nN-1\right)+(V-\mu)n\right]
\end{equation}
be stationary. Variation of $\sqrt n$ gives $-\frac{\lambda\hbar^2}{m}(\sqrt n)''+2\sqrt n\,(kT\ln\frac nN+V-\mu)=0$, which is the same equation. The gradient term is positive: it charges energy for steep changes of density. At the bottom of a smooth well $V_i=0$ and $V_{ii}>0$, and \eqref{eq:nV} shows that the density there is lowered.

\subsection*{Remark 2 (from one third to one)}

A single real state $\psi$ with $n\propto\psi^2$ satisfies $E=V-\frac{\hbar^2}{2m}\psi''/\psi$, that is, $\lambda=1$. The oscillator $V=\frac12m\omega^2x^2$ connects the two values. Equation \eqref{eq:bloch} is then free of remainder. Insert $W=A(\beta)e^{-B(\beta)H}$. The square bracket in \eqref{eq:bloch} equals $(2\omega^2B^2H-2\omega^2B)W$, so the terms proportional to $H$ and the rest give
\begin{equation}
B'=1-\left(\frac{\hbar\omega}{2}\right)^2B^2,\qquad \frac{A'}{A}=-\frac{\hbar^2\omega^2}{4}B .
\end{equation}
With $\theta=\beta\hbar\omega/2$ the solution is $B=(2/\hbar\omega)\tanh\theta$ and $A=1/\cosh\theta$. The density is a Gaussian of variance $\sigma^2=1/(Bm\omega^2)=(\hbar/2m\omega)\coth\theta$, for which $(\sqrt n)''/\sqrt n=x^2/4\sigma^4-1/2\sigma^2$. The terms in $x^2$ of the gradient equation cancel if
\begin{equation}
\frac{m\omega^2}{2}=\frac{kT}{2\sigma^2}+\frac{\lambda\hbar^2}{8m\sigma^4}
\quad\Longrightarrow\quad
\lambda=\coth\theta\left(\coth\theta-\frac1\theta\right).
\end{equation}
For small $\theta$ this is $\frac13+\frac{4}{45}\theta^2$; for large $\theta$, when one level is occupied, it tends to 1. This value fixes the width of the density only. The constant terms, with $n(0)=Ne^{\beta\mu}(2\theta/\sinh2\theta)^{1/2}$, require $\lambda=\ln(\sinh2\theta/2\theta)/(2\theta\tanh\theta)=\frac13+\frac{1}{15}\theta^2+\dots$, which has the same two limits but differs between them (0.50 against 0.56 at $\theta=2$). At intermediate $\theta$ no single $\lambda$ gives both the width and the magnitude. The derived coefficient thus belongs to temperatures at which many levels are occupied.

\subsection*{Remark 3 (conditions of validity)}

The two corrections in \eqref{eq:nV} must be small:
\begin{equation}
\frac{\hbar^2\beta^2|V''|}{12m}\ll1,\qquad \frac{\hbar^2\beta^3F^2}{24m}\ll1,\qquad F=|V'|.
\label{eq:valid}
\end{equation}
For $V=Fx$ on the whole line more can be said. Insert $W=e^{-\beta H+c\beta^3}$ in \eqref{eq:bloch}, again free of remainder: $3c\beta^2=\hbar^2\beta^2F^2/8m$, so the density is the classical one times $\exp(\hbar^2\beta^3F^2/24m)$. The gradient equation with $n\propto e^{-\beta Fx}$ has $(\sqrt n)''/\sqrt n=\beta^2F^2/4$ and gives the factor $\exp(\lambda\hbar^2\beta^3F^2/8m)$. The two agree for $\lambda=\frac13$ at any strength of the force.

\subsection*{Remark 4 (numerical tests)}

The cross terms of \eqref{eq:chi} were tested on $V=\frac12(x^2+0.8xy+0.7y^2)$ with $\beta=1$, masses 1 and 0.3, at $\mathbf r=(0.6,-0.5)$ and $\mathbf p=(0.4,0.5)$. The three sums give $-0.4167+0.0083+0.1099=-0.2984$. The product of the normal-mode functions of Remark 2 at $\hbar=0.02$ gives $-0.2984$ as well.

A second test used $V=x^2/2+0.2x^3+0.1x^4$ with $m=\beta=1$ and $\mu=0$. The thermal kernel was built by diagonalization, and $V+\ln(n/N)-\frac{\lambda\hbar^2}{2}(\sqrt n)''/\sqrt n$, which should vanish, was evaluated for $|x|\le1.2$. For $\lambda=\frac13$ its largest magnitude fell from $6.9\times10^{-5}$ to $4.4\times10^{-6}$ when $\hbar$ went from 0.2 to 0.1, a power of 3.96. For $\lambda=0$ and $\lambda=1$ the powers were 1.99 and 1.98. By the theorem the remainder for a general $\lambda$ is $(\frac13-\lambda)\frac{\hbar^2}{2}(\sqrt n)''/\sqrt n$ at leading order, so $\lambda=1$ should be twice as far off as $\lambda=0$; at $\hbar=0.2$ the values are 0.0117 and 0.0059.

\section{The inversion layer and the oxide wall}

From the first half we take the gradient equation in the direction $x$ normal to the interface,
\begin{equation}
\mu=V+kT\ln\frac nN-\frac{\lambda\hbar^2}{2m}\frac{(\sqrt n)''}{\sqrt n},
\label{eq:dg1}
\end{equation}
where $n$ is the electron density of a valley with mass $m$ along $x$, $N$ its classical effective density of states and $\mu$ the Fermi level. For smooth $V$, Boltzmann statistics and leading order in $\hbar^2$ the derived value is $\lambda=\frac13$; a single quantum state has $\lambda=1$. In a uniform force $F$ far from any wall, $\lambda=\frac13$ gives the correct factor $\exp(\hbar^2F^2/24m(kT)^3)$ over the classical density $n_{\rm cl}=Ne^{(\mu-V)/kT}$. We also use
\begin{equation}
f=\frac{F}{kT},\qquad a=\frac{\hbar^2}{2mkT}.
\end{equation}

At the Si/SiO$_2$ interface the potential jumps by about 3 eV, so the smoothness assumption fails there. Equation \eqref{eq:dg1} can still be solved, since it contains no derivative of $V$. Its use at the wall is a closure, whose error has to be found separately. In this half the oxide is first taken as a hard wall at $x=0$, with $n(0)=0$.

\subsection*{Proposition 1 (what the expansion misses)}

For a gas with $V=0$ at $x>0$ and bulk density $n_0$,
\begin{equation}
\frac{n(x)}{n_0}=1-e^{-x^2/a}=1-\exp\left(-\frac{2mkT\,x^2}{\hbar^2}\right).
\label{eq:free}
\end{equation}

\emph{Proof.} The states are proportional to $\sin kx$ with weight $e^{-ak^2}$, since $\hbar^2k^2/2mkT=ak^2$. With $\sin^2kx=\frac12(1-\cos2kx)$,
\begin{equation}
\frac{n}{n_0}=1-\frac{\int_0^\infty\cos(2kx)\,e^{-ak^2}dk}{\int_0^\infty e^{-ak^2}dk}=1-e^{-(2x)^2/4a}. \qquad\square
\end{equation}

At fixed $x>0$ the deficit has the form $e^{-C/\hbar^2}$ with $C>0$. It vanishes faster than any power of $\hbar$, so its power series is zero to all orders. The expansion of the first half cannot see the wall, however many terms are kept. What a gradient equation does near the wall comes from the boundary condition and from solving \eqref{eq:dg1} as a complete equation.

For a smooth potential and Boltzmann statistics the derived coefficient is $\lambda=\frac13$, but the expansion behind it cannot see a hard wall at any order in $\hbar$. It remains to find the error of the gradient equation when it is used at the oxide wall.
